\section*{Self-interstitial injection and the removal of substitutional gold from silicon}

\section{Gold that does not move}

A silicon wafer contaminated with gold receives a phosphorus diffusion at one face. The phosphorus layer can bind gold, but most of the gold lies hundreds of micrometres away, on lattice sites where it hardly moves. A capable sink is then of little use until the gold is made mobile. Phosphorus diffusion at high surface concentration also injects silicon self-interstitials, and these do the mobilizing.

Let $\mathrm{Au}_s$ be substitutional gold, $\mathrm{Au}_i$ interstitial gold and $I$ a silicon self-interstitial, with concentrations $C_s$, $C_i$ and $C_I$. Interstitial gold diffuses fast; substitutional gold is taken as immobile. They interconvert by kick-out,
\begin{equation}
\mathrm{Au}_s+I\rightleftharpoons \mathrm{Au}_i .
\end{equation}
A self-interstitial takes the lattice site and the gold atom leaves it. Injection pushes the reaction to the right. It does not itself remove gold from the wafer: a sink must take up the $\mathrm{Au}_i$.

\section{The mobile-to-substitutional ratio}

Let $u=C_I/C_I^{eq}$ be the local self-interstitial supersaturation, and $r=C_i^{eq}/C_s^{eq}$ the gold ratio at $u=1$, at the same temperature and Fermi level. For dilute species, each chemical potential is a constant plus $kT\ln C$. At $C_I=C_I^{eq}$, self-interstitials are in equilibrium with the crystal, so $\mu_I=0$; hence $\mu_I=kT\ln u$. Local equilibrium of kick-out requires $\mu_s+\mu_I=\mu_i$, or
\begin{equation}
kT\ln u=\mu_i-\mu_s=g+kT\ln\frac{C_i}{C_s},
\end{equation}
where $g$ collects the constants. At $u=1$ this reads $0=g+kT\ln r$. Subtracting the two gives
\begin{equation}
\frac{C_i}{C_s}=r\,u. \label{eq:ratio}
\end{equation}
The ratio is proportional to supersaturation. The mobile share of all gold is $C_i/(C_s+C_i)=ru/(1+ru)$, which is proportional to $u$ while $ru\ll1$ and then saturates.

Gold can also leave its site by $\mathrm{Au}_s\rightleftharpoons\mathrm{Au}_i+V$, with $V$ a vacancy. If self-interstitials and vacancies are in mutual equilibrium, $\mu_V=-\mu_I$ and $C_V=C_V^{eq}/u$. The condition $\mu_s=\mu_i+\mu_V$ is then the same as before, and (\ref{eq:ratio}) stands. If they are not, the two routes compete and their rates matter.

These relations were tested by summing statistical weights over the occupations of a small lattice with two gold atoms, vacancies and self-interstitials. A tenfold supersaturation raised $C_i/C_s$ by 10.00 and lowered the vacancy number by the same factor.

\section{From ratio to removal rate}

Take a wafer of thickness $W$ with a perfect sink for $\mathrm{Au}_i$ at $x=0$ and a back face closed to gold. Suppose first that $u$ is held uniform at $S$. Adding the balances of the two gold species cancels the reaction terms:
\begin{equation}
\frac{\partial(C_s+C_i)}{\partial t}=D_i\frac{\partial^2C_i}{\partial x^2}.
\end{equation}
Replacing $C_i$ by its share of the total gives ordinary diffusion with
\begin{equation}
D_{\rm eff}=D_i\frac{rS}{1+rS}. \label{eq:deff}
\end{equation}
The slowest mode, $\sin(\pi x/2W)$, vanishes at the sink and has zero slope at the back. It decays with time constant $\tau=4W^2/(\pi^2D_{\rm eff})$.

The example uses round values in the regime of gold in silicon at $1000\,^\circ$C: $W=500\ \mu$m, $r=0.01$, and $D_i=10^{-5}\ \mathrm{cm^2/s}$. At $S=10$,
\begin{equation}
D_{\rm eff}=10^{-5}\times\frac{0.1}{1.1}=9.09\times10^{-7}\ \mathrm{cm^2/s},
\end{equation}
and $\tau=1115$ s, against 10\,233 s at $S=1$. Diagonalizing the two-species equations with a finite reaction rate reproduces both times to about 0.01\%.

A uniform initial distribution has weight $8/\pi^2$ in the slowest mode. The time to reach 10\% remaining is therefore $\tau\ln[8/(0.1\pi^2)]=2.09\,\tau$, or about 2330 s at $S=10$. This estimate assumes that self-interstitials are replaced as fast as they are used.

\section{Injection also pays for the removal}

Each substitutional gold atom that is kicked out consumes one self-interstitial. With initial gold $C_0=10^{13}\ \mathrm{cm^{-3}}$ and $C_I^{eq}=10^{11}\ \mathrm{cm^{-3}}$, the wafer holds $5\times10^{11}$ gold atoms per $\mathrm{cm^2}$ but an equilibrium stock of just $5\times10^{9}$ self-interstitials per $\mathrm{cm^2}$. If no more can enter or form, removal stops when the initial $\mathrm{Au}_i$ and this stock are spent. The fraction left is
\begin{equation}
\frac{1}{1+r}-\frac{C_I^{eq}}{C_0}=0.9901-0.0100=0.9801 .
\end{equation}
A simulation of all three species, with the sink open and the self-interstitial supply closed, ends at 0.9801. With the sink closed and injection at $S=10$, it ends with 9.1\% of the gold mobile and none removed. Supply and sink are both needed.

To find the local supersaturation during removal, write $s=C_s/C_0$, and let $S$ now denote the value of $u$ maintained at the front face. Vacancies and bulk sources or sinks of self-interstitials are left out of these balances. The difference $C_I-C_s$ is unchanged by kick-out, so it then changes through self-interstitial diffusion alone. Suppose that little is stored in the mobile species, $C_i,C_I\ll C_0$, and drop their time derivatives after the brief initial filling. With $C_i=ruC_0s$ and $C_I=C_I^{eq}u$, the two balances become
\begin{align}
C_0\frac{\partial s}{\partial t}&=rD_iC_0\frac{\partial^2(us)}{\partial x^2}, \label{eq:gold}\\
-C_0\frac{\partial s}{\partial t}&=D_IC_I^{eq}\frac{\partial^2u}{\partial x^2}.
\end{align}
Their sum has zero on the left. Dividing it by $D_IC_I^{eq}$ gives
\begin{equation}
\frac{\partial^2}{\partial x^2}\bigl[u(1+\alpha s)\bigr]=0,\qquad
\alpha=\frac{rD_iC_0}{D_IC_I^{eq}} .
\end{equation}
The bracket is thus linear in $x$. If the back face is closed to self-interstitials as well as gold, its slope is zero there and hence everywhere. At the front $s=0$ and $u=S$, which fixes the constant:
\begin{equation}
u=\frac{S}{1+\alpha s}. \label{eq:local}
\end{equation}
Gold depresses the supersaturation that frees it. The parameter $\alpha$ compares the transport of gold away from a region with the transport of self-interstitials into it.

Inserting (\ref{eq:local}) in (\ref{eq:gold}), and using $\partial[s/(1+\alpha s)]/\partial x=(1+\alpha s)^{-2}\,\partial s/\partial x$, gives
\begin{equation}
\frac{\partial s}{\partial t}=\frac{\partial}{\partial x}\left[\frac{rD_iS}{(1+\alpha s)^2}\frac{\partial s}{\partial x}\right]. \label{eq:nonlinear}
\end{equation}
Here $S$ multiplies the whole right-hand side. It can be absorbed in a new time variable $St$, and neither the initial condition $s=1$ nor the boundary conditions on $s$ contain it. Removal time is therefore proportional to $1/S$ for any $\alpha$, within these assumptions. Vacancies break the scaling. If they are in equilibrium with self-interstitials, (\ref{eq:local}) becomes $u(1+\alpha s)-\beta/u=S-\beta/S$ with $\beta=D_VC_V^{eq}/(D_IC_I^{eq})$, where $D_V$ is the vacancy diffusivity. They shorten removal mainly at low $S$: for $\beta=0.5$ the gain from $S=1$ to $S=10$ falls from 10 to 8.8 at $\alpha=1$ and to 5.0 at $\alpha=10$.

This was tested by lowering $r$ and $C_I^{eq}$ fiftyfold and raising both diffusivities fiftyfold, which reduces storage but keeps the transport products fixed. The times to 10\% remaining at $S=1$ and $S=10$ then differ by a factor of 9.98, and by 10.00 with ten times the gold.

Two limits show what controls the process. For $\alpha\ll1$, $u\simeq S$ throughout and gold mobility sets the pace, as in (\ref{eq:deff}). For $\alpha\gg1$, self-interstitial supply sets it. A front at $x_f$ then separates nearly clean silicon from silicon still at $s\simeq1$. Behind the front, $u$ falls almost linearly from $S$ to a value much smaller than $S$, so the incoming flux is $D_IC_I^{eq}S/x_f$. Each arriving self-interstitial frees one gold atom:
\begin{equation}
C_0\frac{dx_f}{dt}=\frac{D_IC_I^{eq}S}{x_f}
\quad\Rightarrow\quad
x_f^2=\frac{2D_IC_I^{eq}S\,t}{C_0}. \label{eq:front}
\end{equation}
Mobility $D_i$ has dropped out, but the time still varies as $1/S$.

\section{How large the effect is}

With $D_I=10^{-5}\ \mathrm{cm^2/s}$, the example has
\begin{equation}
\alpha=\frac{0.01\times10^{-5}\times10^{13}}{10^{-5}\times10^{11}}=1,
\end{equation}
so neither process dominates. The full simulation, at fixed temperature and with a constant $S$ at the front, gives:

\begin{center}
\begin{tabular}{ccc}
$S$ & gold left after 1 h & time to 10\% left\\
1 & 67\% & 8.5 h\\
3 & 44\% & 2.9 h\\
10 & 8\% & 0.92 h
\end{tabular}
\end{center}

A one-hour step that leaves two thirds of the gold without injection leaves less than a tenth at $S=10$. In this last case the time to 10\% is 3309 s, about 40\% longer than the 2330 s estimated for uniform $S$. The reason is the depressed supersaturation: after 900 s the back face has $s=0.873$ and $u=5.34$, as (\ref{eq:local}) gives, although the front is held at 10.

The speed-up from $S=1$ to $S=10$ is 9.3 rather than 10. Storage in the mobile species accounts for the difference, since the ratio returns to 9.98 when storage is reduced.

With ten times the gold, $\alpha=10$ and the time at $S=10$ rises to 12\,100 s. Setting $x_f=0.9W$ in (\ref{eq:front}) gives $0.405\,W^2C_0/(D_IC_I^{eq}S)=1.01\times10^4$ s. The simulated time is about 20\% longer. The sharp-front limit neglects both the gold left behind the front and the supersaturation of about $S/(1+\alpha)$ that remains ahead of it, which lowers the incoming flux. Both corrections shrink as $\alpha$ grows.

\section{What the sink must provide}

At uniform $S$, injection speeds transport but does not improve the final partition of substitutional gold between layer and bulk. Both populations exchange with the same $\mathrm{Au}_i$, and both ratios carry the same factor $S$. The lattice sum confirms it: the partition changed by a factor of 1.0000 at tenfold supersaturation. A trap that holds gold without using a lattice site is different. Its population relative to $\mathrm{Au}_s$ rose tenfold, so injection helps such a trap in equilibrium as well as in rate.

For a layer of thickness $d$ on the wafer, holding $k$ times the bulk concentration, gold conservation, counting substitutional gold only and with the same $u$ in layer and bulk, gives the final fraction left in the bulk:
\begin{equation}
f=\frac{1}{1+kd/W}.
\end{equation}
Including the interstitial gold in the bulk gives $f\simeq(1+rS)/(1+rS+kd/W)$, so uniform injection makes the end state slightly worse. If $\mathrm{Au}_s$ is mainly a singly charged acceptor, a high Fermi level in the phosphorus layer raises its solubility. For $3\times10^{20}\ \mathrm{cm^{-3}}$ active donors and an intrinsic density of $10^{19}\ \mathrm{cm^{-3}}$, the simple estimate is $k=30$. Fermi--Dirac statistics with a rough band density of states raise it to about 45. A layer $1\ \mu$m thick would then still leave 92\% of the gold in the bulk. Reaching 10\% requires $k=9W/d=4500$, a hundred times more. In this example the Fermi level alone cannot serve as the sink; binding to phosphorus, precipitates or defects must supply the missing capacity.

These partitions assume the same $u$ in layer and bulk. If the surface absorbs self-interstitials, $u$ is lower in the layer, and (\ref{eq:ratio}) with a common $C_i$ multiplies $k$ by $u_{\rm bulk}/u_{\rm layer}$. With $u=1$ throughout the layer and $u=10$ in the bulk, the gold left in the bulk falls from 92\% to about 55\%, still far from 10\%.

\section{Using the result in a process}

The parameters above are rough, and $C_I^{eq}$ and $D_I$ are less certain separately than as a product. Published fits put that product three to four times above the $10^{6}\ \mathrm{cm^{-1}s^{-1}}$ used here, which would lower $\alpha$ to about 0.3. A gold level of $10^{13}\ \mathrm{cm^{-3}}$ is heavy contamination for a clean process. At $10^{11}\ \mathrm{cm^{-3}}$, $\alpha=0.01$ and self-interstitial consumption hardly matters. Real injection varies with time and phosphorus concentration, whereas $S$ was held constant here.

The back face is a further weak point. If it holds self-interstitials at equilibrium, $u=1$ there, and nearby gold has a mobile ratio of just $r$. Mobile gold also diffuses toward that face and returns to lattice sites there, so that $s$ at the back reaches about 2 after 900 s at $S=10$. The time to 10\% at $S=10$ then rises from 3309 to about 7950 s. At $S=1$ the same back face helps, cutting 30\,753 s to 23\,328 s, because it replaces consumed self-interstitials. The benefit of tenfold injection shrinks from a factor of 9.3 to 2.9.

Local equilibrium is a safer assumption if kick-out has no reaction barrier. The simulation used a capture radius of 0.5 nm and the summed diffusivity $D_i+D_I$, which gives a kick-out time of 0.8 s at $u=1$. Since $\mathrm{Au}_s$ is immobile, $D_I$ alone should count, which doubles this to 1.6 s. Either value is far below the process time.

Several working rules follow, under the conditions stated:
\begin{itemize}
\item Keep the sink open while injection lasts. When $u$ returns to 1 at fixed temperature, (\ref{eq:ratio}) returns the remaining mobile gold largely to lattice sites.
\item Diffuse phosphorus into both faces where the device allows. With equal $S$ and perfect sinks, the mid-plane acts as a closed back face, so $W$ becomes $W/2$ and the time falls fourfold.
\item Check sink capacity separately from transport. If the bulk gold no longer falls although injection is maintained, stronger injection will not help a sink that stores gold substitutionally, as long as it raises $u$ equally in layer and bulk. It can help if $u$ stays lower in the layer. If injection has faded, the plateau may instead reflect a lack of self-interstitials.
\end{itemize}

The numerical output below lists the inputs and results.

\section*{Numbers as computed}
\begin{verbatim}
INPUTS (rough round values, regime of gold in silicon)
temperature 1273 K; wafer thickness 500 um
initial gold C_0 1.0e+13 cm^-3; r = C_i_eq/C_s_eq 0.010
D_i 1.0e-05 cm2/s; D_I 1.0e-05 cm2/s; C_I_eq 1.0e+11 cm^-3
capture radius 0.50 nm
LATTICE SUM, factors relative to S = 1
S 10.00: Au_i/Au_s x10.00, vacancies x0.10000,
   layer/bulk Au_s x1.0000, non-lattice trap/Au_s x10.00
S 99.90: Au_i/Au_s x99.90, vacancies x0.01000,
   layer/bulk Au_s x1.0000, non-lattice trap/Au_s x99.99
UNIFORM FIXED S: mobile share, D_eff, slowest decay time
S 1: share 0.0099, D_eff 9.901e-08 cm2/s
   decay time: operator 10234.6 s, formula 10233.4 s
S 10: share 0.0909, D_eff 9.091e-07 cm2/s
   decay time: operator 1114.6 s, formula 1114.5 s
S 1000: share 0.9091, D_eff 9.091e-06 cm2/s
   decay time: operator 111.5 s, formula 111.5 s
kT ln S at S=10: 0.253 eV
SUPPLY OF SELF-INTERSTITIALS
gold per area 5.0e+11 cm^-2; stock of I 5.0e+09 cm^-2
supply closed, gold left: simulated 0.9801, formula 0.9801
sink closed, S=10: gold left 1.0000, mobile share 0.0909
alpha 1.00; small-storage profile error 0.0000
small storage, time to 10 % left: S=1 30708 s, S=10 3075 s
   single equation, S=10: 3071 s; ratio 9.98
   same ratio at ten times the gold: 10.00
WORKED EXAMPLE, full model
S 1: left after 1 h 66.9 %, time to 10 % left 30753 s = 8.54 h
S 3: left after 1 h 43.7 %, time to 10 % left 10423 s = 2.90 h
S 10: left after 1 h 7.9 %, time to 10 % left 3309 s = 0.92 h
speed-up from S=1 to S=10: 9.29
mesh 60 to 120 cells, shift of S=10 time: -0.006 %
back face at 900 s, S=10: s 0.873, u 5.34, formula u 5.34
NEGLECTED EFFECTS
back face pinned at u=1, time to 10 %: S=1 23328 s, S=10 7946 s
ten times the gold, S=10, time to 10 %: 12101 s
kick-out time at S=1 0.80 s; Au_i path before capture 2.82 um
P layer 1 um, donors 3e+20, n_i 1e+19, N_c 2.5e+20 cm^-3
   Fermi-level factor k: simple 30, degenerate 45.5
   gold left with that k 91.7 %; k needed for 10 % left 4500
\end{verbatim}
